# The double logarithm in the bound-electron one-loop self-energy at order $\alpha(Z\alpha)^6$, part 2

An electron of mass $m$ is bound to a point nucleus of charge $Z$ and infinite mass ($\hbar=c=1$). Its one-loop self-energy shift is expanded as

$$\Delta E=\frac{\alpha}{\pi}\frac{(Z\alpha)^4m}{n^3}\Big[A_{41}L+A_{40}+Z\alpha\,A_{50}+(Z\alpha)^2\big(A_{62}L^2+A_{61}L+A_{60}\big)+\dots\Big],\qquad L=\ln(Z\alpha)^{-2}.$$

We seek $A_{62}$. Only the positive-energy part, an integral over photon momentum $k$, can give $L^2$:

$$\Delta E=-\frac{2\alpha}{3\pi}\int dk\,k\,P,\qquad P=P_0(\kappa)+(Z\alpha)^2P_1(\kappa),\qquad P_0=\langle p^iGp^i\rangle.$$

Atomic units are used: lengths in $1/(Z\alpha m)$, energies in $(Z\alpha)^2m$, $\kappa=k/(Z\alpha)^2m$, $k\,dk=(Z\alpha)^4\kappa\,d\kappa$ (with $m=1$). Here $H=p^2/2+V$, $V=-1/r$, $E=-1/2n^2$, $h=H-E$, $G=(h+\kappa)^{-1}$, and $\phi$ is the Schrödinger state.

The relativistic correction, written with $m=1$ before the change to atomic units, is

$$H_R=-\frac{p^4}{8}+\frac{\pi Z\alpha}{2}\delta^3(\mathbf r)+\frac{Z\alpha}{4r^3}\boldsymbol\sigma\cdot\mathbf L .$$

In atomic units its overall factor $(Z\alpha)^2$ is taken out and the $Z\alpha$ shown become 1, so $H'=H+(Z\alpha)^2H_R$. The first-order changes of $E$ and $\phi$ under $H_R$ are $E_1$ and $\delta\phi$.

For S states the spin terms of $P_1$ vanish, apart from polynomials in $\kappa$. This leaves

$$a_1=-\frac{\kappa^2}{2}\langle p^iG^2p^i\rangle,\qquad a_2=\kappa^2T^{ijab}\langle p^iGp^aGp^bGp^j\rangle,\qquad b=-\langle p^ip^2Gp^i\rangle,$$

$$c_1=2\langle\delta\phi|p^iGp^i|\phi\rangle,\qquad c_2=-\langle p^iG(H_R-E_1)Gp^i\rangle ,$$

$$T^{ijab}=\tfrac25\delta^{ij}\delta^{ab}-\tfrac1{10}\big(\delta^{ia}\delta^{jb}+\delta^{ib}\delta^{ja}\big).$$

In part (c) the integral was cut at $\kappa_\epsilon=\epsilon/(Z\alpha)^2$, with $(Z\alpha)^2\ll\epsilon\ll1$ and $\ln\kappa_\epsilon=L+\ln\epsilon$. If $P_1$ contains $(C/n^3)\ln\kappa/\kappa^2$ at large $\kappa$, then

$$A_{62}=-\frac23\cdot\frac C2=-\frac C3 .$$

One logarithm comes from the integral over $k$. The second is the $\ln\kappa$ in $P_1$, whose origin is still to be found. The Dirac wave function behaves as $r^{\gamma-1}$ near the nucleus, with $\gamma=\sqrt{1-(Z\alpha)^2}$.

## (d) The leading term and the origin of $\ln\kappa$

**Problem.** For an S state, expand $P_0$ at large $\kappa$ and recover $A_{41}$. Find a rule that gives the coefficient of $\ln\kappa$ from the behaviour of wave functions at small $r$, and apply it to the remainder of $P_0$.

**Solution.** Real fields are convenient. Let $\mathbf s=\nabla\phi$, so that $\mathbf p\phi=-i\mathbf s$. The gradient of $h\phi=0$ is $h\nabla\phi+(\nabla V)\phi=0$, so

$$h\mathbf s=-\phi\nabla V .$$

The identity $G=1/\kappa-Gh/\kappa$ gives

$$\mathbf f\equiv G\mathbf s=\frac{\mathbf s-\mathbf g}{\kappa},\qquad\mathbf g=Gh\mathbf s .$$

Then $P_0=\langle\mathbf s|\mathbf s\rangle/\kappa-\langle\mathbf s|\mathbf g\rangle/\kappa$, and $\langle\mathbf s|\mathbf g\rangle=\langle\mathbf f|h\mathbf s\rangle=(\langle\mathbf s|h\mathbf s\rangle-\langle\mathbf g|h\mathbf s\rangle)/\kappa$. Exactly,

$$P_0=\frac{\langle p^2\rangle}{\kappa}-\frac{\langle\mathbf s|h\mathbf s\rangle}{\kappa^2}+\frac{W(\kappa)}{\kappa^3},\qquad W=\kappa\langle\mathbf g|h\mathbf s\rangle=\kappa\,\langle\phi\nabla V|G|\phi\nabla V\rangle .$$

The second matrix element is $-\int\phi\nabla\phi\cdot\nabla V=\frac12\int\phi^2\nabla^2V=2\pi\phi_0^2$, with $\phi_0=\phi(0)$. To find $\phi_0$, write $\phi=u/(r\sqrt{4\pi})$, multiply $u''=2(V-E)u$ by $u'$ and integrate. The left side gives $-u'(0)^2/2$ and the right side $\int(V-E)(u^2)'dr=-\langle r^{-2}\rangle$. The Hellmann–Feynman theorem for $E=-\frac12(n_r+l+1)^{-2}$ with respect to $l$ gives $n^{-3}=\frac{2l+1}{2}\langle r^{-2}\rangle$. For $l=0$, $\langle r^{-2}\rangle=2/n^3$ and $u'(0)^2=4/n^3$, so $\pi\phi_0^2=1/n^3$. Thus $P_0\ni-2/(n^3\kappa^2)$ and $\Delta E\ni\frac{\alpha}{\pi}\frac{(Z\alpha)^4}{n^3}\frac43\int d\kappa/\kappa$, which is $A_{41}=\frac43$.

For the rule, take $W=\kappa\int d^3r\,\mathbf g\cdot h\mathbf s$ as the pattern and split the integral at $r_0$ with $\kappa^{-1/2}\ll r_0\ll1$.

Outside $r_0$: the kernel of $G$ falls as $e^{-\sqrt{2\kappa}\,|\mathbf r-\mathbf r'|}$, so $G$ acts locally and $\mathbf g=h\mathbf s/\kappa-h^2\mathbf s/\kappa^2+\dots$ up to exponentially small terms. At order $\kappa^0$ the outer integral is that of a $\kappa$-independent function. If this function contains $x\phi_0^2/r^3$, the integral contains $4\pi\phi_0^2x\ln(1/r_0)=(4x/n^3)\ln(1/r_0)$, besides powers of $r_0$.

Inside $r_0$: set $z=r\sqrt\kappa$. Then $h+\kappa=\kappa\,[-\frac12\nabla_z^2+1-\kappa^{-1/2}/z-E/\kappa]$, and the Taylor series of $\phi$ is a series in $z\kappa^{-1/2}$. The inner integral is a sum $\sum_\nu\kappa^{\nu/2}F_\nu(r_0\sqrt\kappa)$ over integers $\nu$, with functions $F_\nu$ that contain $\kappa$ only through their argument.

The sum cannot depend on $r_0$. A power $\kappa^{\mu}r_0^{-\lambda}$ of the outer series is cancelled by $z_0^{-\lambda}$ in the $F_\nu$ with $\nu=2\mu+\lambda$, where $z_0=r_0\sqrt\kappa$. The logarithm at order $\kappa^0$ can only be cancelled by $F_0=(4x/n^3)\ln z_0+\text{const}$. What is left is $(4x/n^3)\ln\sqrt\kappa$. The rule is

$$\frac{x\,\phi_0^2}{r^3}\ \text{in the outer integrand}\quad\Longrightarrow\quad\frac{2x}{n^3}\ln\kappa .$$

The argument holds for several nested $G$, since each is local outside $r_0$. Terms with $\delta^3(\mathbf r)$ never appear in the outer integrand. Integration by parts in the outer region leaves surface terms that are powers of $r_0$, as long as no function contains $\ln r$, so it does not change $x$. A stronger divergence $1/r_0$ signals a term $\kappa^{1/2}$ and no logarithm. In $P_1$ this is the $\kappa^{-3/2}$ term, whose integral grows as $\kappa_\epsilon^{1/2}\propto1/Z\alpha$ and which therefore belongs to order $(Z\alpha)^5$.

At small $r$, $\phi=\phi_0(1-r+ar^2+\dots)$. The coefficient $-1$ holds for every $n$, because $-\frac12\nabla^2(-r)=1/r$ must cancel $V$. Only $a$ and higher coefficients depend on $n$. For $W$ the outer integrand is $(\nabla V)^2\phi^2=\phi_0^2(r^{-4}-2r^{-3}+\dots)$, so $x=-2$ and

$$W\ni-\frac4{n^3}\ln\kappa .$$

The second logarithm of part (c) is thus $\int dr/r$ between $1/\sqrt{mk}$, the distance an electron off its energy shell by $k$ can travel, and the Bohr radius. An arrow below denotes the coefficient of $\ln\kappa/n^3$.

## (e) Retardation

**Problem.** Find the coefficients of $\ln\kappa/n^3$ in $\kappa^2a_1$ and $\kappa^2a_2$ for an S state.

**Solution.** Since $\langle p^iG^2p^i\rangle=\langle\mathbf f|\mathbf f\rangle$,

$$\kappa^2a_1=-\frac{\kappa^2}{2}\langle\mathbf s-\mathbf g|\mathbf s-\mathbf g\rangle=-\frac{\kappa^2}2\langle p^2\rangle+\kappa\langle\mathbf s|h\mathbf s\rangle-W-\frac{\kappa^2}{2}\langle\mathbf g|\mathbf g\rangle ,$$

where $\kappa^2\langle\mathbf s|\mathbf g\rangle=\kappa\langle\mathbf s|h\mathbf s\rangle-W$ was used. Outside $r_0$, $\kappa\mathbf g\to-\phi\nabla V$, so $\kappa^2\langle\mathbf g|\mathbf g\rangle$ has the same outer integrand as $W$. Hence

$$\kappa^2a_1\to-\tfrac32(-4)=+6 .$$

For $a_2$, $p^bGp^j\phi=(-i)^2\partial_bf_j$, and the bra carries the conjugate factor, so the phases cancel. With $w_{ia}=\partial_a(s_i-g_i)=\kappa\,\partial_af_i$,

$$\kappa^2a_2=\kappa^2T^{ijab}\langle w_{ia}|G|w_{jb}\rangle .$$

Subscripts on $\phi$ and $V$ denote derivatives. Outside $r_0$, $w_{ia}=\phi_{ia}+\partial_a(V_i\phi)/\kappa$ and $\kappa^2G=\kappa-h+\dots$. The terms of order $\kappa^0$ are

$$T^{ijab}\Big[\phi_{ia}\partial_b(V_j\phi)+\partial_a(V_i\phi)\phi_{jb}-\phi_{ia}\,h\phi_{jb}\Big].$$

In the first term, integration by parts gives $-V_j\phi\,\phi_{iab}$. The third derivative is totally symmetric, so each of the three contractions in $T$ yields $V_j\phi\,\partial_j\nabla^2\phi$, with total weight $\frac25-\frac2{10}=\frac15$. The second term is the same. Define $A$ by the integrand $V_i\phi\,\partial_i\nabla^2\phi$. For the last term, $\partial_j\partial_b(h\phi)=0$ gives $h\phi_{jb}=-(V_{jb}\phi+V_j\phi_b+V_b\phi_j)$. The contractions $\delta^{ij}\delta^{ab}$ and $\delta^{ib}\delta^{ja}$ both give $B_1=\phi_{ia}h\phi_{ia}$, and $\delta^{ia}\delta^{jb}$ gives $B_2=\nabla^2\phi\,h\nabla^2\phi$. Therefore

$$\kappa^2a_2\to-\Big[\tfrac25A+\tfrac3{10}B_1-\tfrac1{10}B_2\Big].$$

For $A$: $\nabla^2\phi=-2(E+1/r)\phi=-2\phi_0[1/r+(E-1)+O(r)]$, whose radial derivative is $2\phi_0[r^{-2}+O(1)]$. With $V_i=n_i/r^2$, $\mathbf n=\mathbf r/r$, the integrand is $2\phi_0^2r^{-4}(1-r)+O(r^{-2})$. So $x=-2$ and $A\to-4$.

For $B_1=-\phi_{ia}(V_{ia}\phi+2V_a\phi_i)$: away from the origin $V_{ia}=(\delta_{ia}-3n_in_a)/r^3$ and $\phi_{ia}=\phi_0[-(\delta_{ia}-n_in_a)/r+2a\delta_{ia}+O(r)]$. The contraction $(\delta-nn):(\delta-3nn)=3-3-1+3=2$, and $\delta:(\delta-3nn)=0$. So $\phi_{ia}V_{ia}\phi=-2\phi_0^2r^{-4}(1-r)+O(r^{-2})$, which contains $+2/r^3$. In the other term $V_a$ and $\phi_i$ are radial, which picks $\phi_{ia}n_in_a=\partial_r^2\phi=O(1)$, so it is $O(r^{-2})$. With the overall sign, $x=-2$ and $B_1\to-4$.

For $B_2=-\nabla^2\phi\,(\phi\nabla^2V+2\nabla V\cdot\nabla\phi)$: away from the origin $\nabla^2V=0$, and the leading term is $-(-2/r)(2)(-1/r^2)\phi_0^2=-4\phi_0^2/r^3$. So $B_2\to-8$. This agrees with $\nabla^2\phi=2(V-E)\phi$, for which $\langle V\phi|h|V\phi\rangle=\frac12\int(\nabla V)^2\phi^2$ gives $B_2=2W$. Then

$$\kappa^2a_2\to-\Big[-\tfrac85-\tfrac65+\tfrac45\Big]=+2 .$$

## (f) Relativistic corrections and the result for S states

**Problem.** Find $\delta\phi$ at small $r$, then the coefficients of $\ln\kappa/n^3$ in $\kappa^2b$, $\kappa^2c_1$ and $\kappa^2c_2$, and give $A_{62}(nS)$.

**Solution.** For $b$, $p^ip^2\phi=-i\partial_i(-\nabla^2\phi)$, so $b=+\langle\nabla\nabla^2\phi|\mathbf f\rangle$ and

$$\kappa^2b=\kappa\langle\nabla\nabla^2\phi|\mathbf s\rangle-\kappa\langle\nabla\nabla^2\phi|\mathbf g\rangle .$$

The first matrix element has an integrand of order $r^{-2}$ and is a finite constant. The second has the outer integrand $+\phi V_i\partial_i\nabla^2\phi$, which is $A$. Hence $\kappa^2b\to-4$.

The correction obeys $h\,\delta\phi=\frac18p^4\phi-\frac\pi2\phi_0\delta^3(\mathbf r)+E_1\phi$, since $\mathbf L\phi=0$. Write $p^2=2(h+E-V)$, so that $p^2\phi=2(E-V)\phi$ and

$$\tfrac18p^4\phi=\tfrac12h\,[(E-V)\phi]+\tfrac12(E-V)^2\phi .$$

For any function $F$, $h(F\phi)=-\frac12\phi\nabla^2F-\nabla F\cdot\nabla\phi$. With $F=1/r$ and $\nabla^2(1/r)=-4\pi\delta^3$ this is $h(\phi/r)=2\pi\phi_0\delta^3+\partial_r\phi/r^2$, so $-\frac\pi2\phi_0\delta^3=-\frac14h(\phi/r)+\partial_r\phi/4r^2$. Collecting the terms that are $h$ of a known function,

$$\delta\phi=\tfrac12\Big(E+\frac1r\Big)\phi-\frac{\phi}{4r}+\eta,\qquad h\eta=\tfrac12\Big(E+\frac1r\Big)^2\phi+\frac{\partial_r\phi}{4r^2}+E_1\phi .$$

The source of $\eta$ has no delta function, so $\eta$ has no $1/r$ term. Its leading part is $\phi_0(\frac12-\frac14)/r^2$, and $-\frac12\nabla^2\ln r=-1/2r^2$, so $\eta=-\frac12\phi_0\ln r+\dots$ and

$$\delta\phi=\frac{\phi}{4r}-\frac12\phi_0\ln r+\text{const}+O(r\ln r).$$

The coefficient $-\frac12$ is that of the Dirac function, $r^{\gamma-1}=1-\frac12(Z\alpha)^2\ln r+\dots$. The energy shift is $E_1=-\frac12\langle(E+1/r)^2\rangle+\frac\pi2\phi_0^2$. With $\langle1/r\rangle=1/n^2$ and $\langle r^{-2}\rangle=2/n^3$ it equals $-\frac58+\frac12=-0.125$ for 1S and $-\frac{13}{128}+\frac1{16}=-0.0390625$ for 2S, in units of $(Z\alpha)^4m$. For 1S, $\partial_r\phi=-\phi$ and the source is $\phi\,[\frac1{4r^2}-\frac1{2r}+\frac18-\frac18]$, while $h(-\frac12\phi\ln r)=\phi\,[\frac1{4r^2}-\frac1{2r}]$. There $\delta\phi=\phi\,[\frac1{4r}-\frac12\ln r+\text{const}]$ is exact.

For $c_1$, $p^iGp^i\phi=-\nabla\cdot\mathbf f$, so

$$\kappa^2c_1=-2\kappa\int\delta\phi\,\nabla^2\phi+2\int\delta\phi\,\nabla\cdot(\kappa\mathbf g).$$

The first integral has an integrand of order $r^{-2}$ and is a constant. In the second, outside $r_0$, $\nabla\cdot(\kappa\mathbf g)=-\nabla V\cdot\nabla\phi=\phi_0/r^2+\dots$. The part $\phi/4r$ of $\delta\phi$ has no logarithm, so the rule applies to it. Its outer integrand is $2\cdot\frac1{4r}\cdot\frac1{r^2}\phi_0^2$, so $x=\frac12$ and the contribution is $+1$.

The part $-\frac12\phi_0\ln r$ needs separate care. Outside, its integrand is $\ln r/r^2$, which converges. Inside, $\ln r=\ln z-\frac12\ln\kappa$. The explicit $\ln\kappa$ multiplies $\int_{r<r_0}\nabla\cdot(\kappa\mathbf g)$, which by Gauss's theorem is the flux $4\pi r_0^2\cdot(-\phi_0/r_0^2)=-4\pi\phi_0$ at leading order. The $\ln z$ term gives a number: at this order $\nabla\cdot(\kappa\mathbf g)$ is $\kappa$ times the free resolvent acting on $-4\pi\phi_0\delta^3(\mathbf r)$, which falls exponentially in $z$. The contribution is

$$2\cdot\big(-\tfrac12\phi_0\big)\big(-\tfrac12\ln\kappa\big)(-4\pi\phi_0)=-2\pi\phi_0^2\ln\kappa\ \to\ -2 .$$

So $\kappa^2c_1\to-2+1=-1$.

For $c_2=-\langle\mathbf f|H_R-E_1|\mathbf f\rangle$: each component of $\mathbf f$ is a P wave and vanishes at the origin, so the contact term drops. The equation $(p^2/2+V-E+\kappa)\mathbf f=\mathbf s$, multiplied by $2\kappa$, gives $p^2(\kappa\mathbf f)=2[\kappa\mathbf g+(E+1/r)(\mathbf s-\mathbf g)]$, so

$$\kappa^2c_2=\tfrac12\int\big[\kappa\mathbf g+(E+1/r)(\mathbf s-\mathbf g)\big]^2+E_1\int(\mathbf s-\mathbf g)^2 .$$

Outside $r_0$ the bracket is $\phi_0\mathbf n\,[-(1-r)/r^2-1/r+O(1)]=\phi_0\mathbf n\,[-r^{-2}+O(1)]$. The $1/r$ terms cancel, the square is $r^{-4}+O(r^{-2})$, and $\kappa^2c_2\to0$.

The sum is $C=6+2-4-1+0=3$, and by part (c)

$$A_{62}(nS)=-1 .$$

Only the cusp, the two singular terms of $\delta\phi$ and $\pi\phi_0^2=1/n^3$ entered, so the value is the same for all $n$.

The sum $c_1+c_2\to-1$ has a direct meaning. The leading term $-2/(n^3\kappa^2)$ of $P_0$ is proportional to the density at the nucleus. The Dirac density $r^{2\gamma-2}$ at $r=\kappa^{-1/2}$ is enhanced by $1+\frac12(Z\alpha)^2\ln\kappa$, and $-2\cdot\frac12=-1$. That this is the whole of $c_1+c_2$, although the $\ln r$ part of $\delta\phi$ alone gave $-2$, is seen by smearing the nucleus over a radius $a\ll\kappa^{-1/2}$. The sum $c_1+c_2$ is the first-order change of $\langle p^iG'p^i\rangle$, with $G'$ and the state taken for $H'$. Since $p^4$ commutes with $\mathbf p$, the steps of part (d) give $\langle p^2\rangle'/\kappa-\frac12\langle\nabla^2V'\rangle'/\kappa^2+\langle\nabla V'\cdot G'\nabla V'\rangle'/\kappa^2$ with $V'=V+(Z\alpha)^2\nabla^2V/8$. At order $(Z\alpha)^2$ the middle term holds the density at $r\sim a$, whose factor $1-(Z\alpha)^2\ln a$ gives $+2\ln a/(n^3\kappa^2)$, besides a constant. The $1/a$ terms from $\delta\phi$ and from the $\nabla^2V/8$ part of $V'$ cancel. The last matrix element has no outer integrand at order $\kappa^0$, so its logarithm depends on $a\sqrt\kappa$ alone. It must be $-2\ln(a\sqrt\kappa)/n^3$ for the sum to be finite as $a\to0$, which leaves $-\ln\kappa/n^3$. This part contributes $+\frac13$ to $A_{62}$. Multiplying $A_{41}L$ by the enhancement at the Compton wavelength, $\frac12(Z\alpha)^2L$, would give $\frac23$. The true value is half of that because soft photons probe the density only down to $1/\sqrt{mk}$. The remaining terms $a_1+a_2+b\to+4$ act as $-W$, an operator $(\nabla V)^2$ evaluated on the cusp, and contribute $-\frac43$. Indeed, away from the origin and up to total derivatives, $A=2V_i^2\phi^2+(V-E)V_i\partial_i(\phi^2)\simeq V_i^2\phi^2$ and $B_1\simeq A-\frac12V_a\partial_a(\phi_i^2)\simeq A$, so $a_1$, $a_2$ and $b$ carry $-\frac32W$, $-(\frac25+\frac3{10}-\frac15)W=-\frac12W$ and $+W$.

For S states the five terms give $C=3$, so $A_{62}(nS)=-1$ for every $n$. It remains to treat the states with $l\ge1$, to check the coefficients numerically and the dipole terms against the Dirac equation, and to evaluate the term in hydrogen.
